# Margin comments on the Matsuda–Ishii localisation length and heat conduction in a disordered chain

**The lines commented on.** A harmonic chain has $N$ sites with independent random masses of mean $m$ and variance $s^2$. At low frequency its Lyapunov exponent per site is

$$\gamma(\omega)\simeq\frac{s^2\omega^2}{8Km}.$$

The disorder-averaged conductivity grows as $N^{1/2}$ between chain leads and falls as $N^{-1/2}$ for fixed ends with white-noise baths.

## Comment 1: premises and conventions

- Neighbours are joined by equal springs $K$. Motion is harmonic, with one displacement $u_n$ per site and time factor $e^{-i\omega t}$.
- The masses $m_n=m+\mu_n$ are bounded, positive, independent and identically distributed, with $\langle\mu_n\rangle=0$ and $\langle\mu_n^2\rangle=s^2>0$.
- "Chain leads" are semi-infinite chains of mass $m$ and spring $K$, joined to the sample by springs $K$.
- $\mathcal T$ is the energy transmission between such leads, and $R=1-\mathcal T$. $T$ is temperature.
- $\gamma$ is the growth rate of amplitude, so energy carries $2\gamma$. The localisation length is $1/\gamma$ sites.

The equation of motion is

$$u_{n+1}+u_{n-1}=(2\cos k-\delta_n)u_n,\qquad \delta_n=\frac{\mu_n\omega^2}{K},\qquad \frac{m\omega^2}{K}=4\sin^2\frac k2 .$$

## Comment 2: one wrong mass

Put $e^{ikn}+re^{-ikn}$ to the left of a single defect at $n=0$ and $\tau e^{ikn}$ to the right. Continuity gives $\tau=1+r$. The equation at $n=0$ then gives

$$\tau=\frac1{1-i\alpha},\qquad r=\frac{i\alpha}{1-i\alpha},\qquad \alpha=\frac{\delta}{2\sin k}.$$

Since $\sin^2k=(m\omega^2/K)\,[1-(m\omega^2/K)/4]$, the mean square of $\alpha$ is

$$q\equiv\langle\alpha^2\rangle=\frac{s^2\omega^4/K^2}{4\sin^2k}\;\longrightarrow\;\frac{s^2\omega^2}{4Km}\qquad(\omega\to0).$$

The fourth power of frequency in the scattering strength is thus reduced to a second power by $\sin^2k$.

## Comment 3: adding a site

Let $r'$ be the amplitude with which the first $n$ sites reflect a wave arriving from the right, referred to the next site. Summing the repeated reflections between these sites and the new one gives

$$\mathcal T_{n+1}=\frac{\mathcal T_n}{|1-i\alpha(1+r')|^2},\qquad r'_{\rm new}=e^{2ik}\,\frac{r'+i\alpha(1+r')}{1-i\alpha(1+r')} .$$

With $r'=\sqrt R\,e^{i\theta}$ the denominator of the first formula is

$$(1+\alpha\sqrt R\sin\theta)^2+\alpha^2(1+\sqrt R\cos\theta)^2 .$$

The new $\alpha$ is independent of $r'$ and has zero mean, so the first-order term drops out of the average.

The second-order terms contain $\theta$, and here the phase average needs a reason. Apart from the factor $e^{2ik}$, one site changes $r'$ by an amount of order $\alpha$. During one turn of the phase, about $\pi/k$ sites, these random changes add up to order $\sqrt{q/k}$. Because $q\propto\omega^2$ and $k\propto\omega$, this vanishes as $\omega^{1/2}$. Over a turn, $\sqrt R\cos\theta$ therefore averages to zero and $R\sin^2\theta$ to $R/2$. For every fixed real $p$, the mean change per site is, to leading order in $\omega$,

$$\Delta\langle\mathcal T^p\rangle=q\,\big\langle\mathcal T^p\,[-p+p^2(1-\mathcal T)]\big\rangle,\qquad \Delta\langle\ln\mathcal T\rangle=-q .$$

The correction to the bracket vanishes with $\omega$, uniformly in $N$.

## Comment 4: from transmission to the Lyapunov exponent

In the plane-wave basis the transfer matrix of the sample has entries of modulus $1/\sqrt{\mathcal T}$ and $\sqrt{R/\mathcal T}$. Its norm is $(1+\sqrt R)/\sqrt{\mathcal T}$, which lies between $1/\sqrt{\mathcal T}$ and $2/\sqrt{\mathcal T}$. Hence

$$\gamma=-\lim_{N\to\infty}\frac{\langle\ln\mathcal T\rangle}{2N}\simeq\frac q2=\frac{s^2\omega^2}{8Km}.$$

**A check without phase averaging.** The averages of $u_n^2$, $u_nu_{n-1}$ and $u_{n-1}^2$ obey a closed linear recursion. Its growth factor $x$ solves

$$(x-1)(x^2-2x\cos2k+1)=\langle\delta^2\rangle\,x(x+1).$$

For weak disorder, $x-1\simeq\langle\delta^2\rangle/(2\sin^2k)=2q$. Comment 3 with $p=-1$ gives $\Delta\langle1/\mathcal T\rangle=q(2\langle1/\mathcal T\rangle-1)$, which has the same growth rate $2q$.

## Comment 5: which modes transmit

Define $t=Nq$. At low frequency

$$t=\frac{\omega^2}{\omega_N^2},\qquad \omega_N=\frac2s\sqrt{\frac{Km}{N}} .$$

The typical transmission $e^{\langle\ln\mathcal T\rangle}=e^{-t}$ does not fix the mean. Two inequalities close this gap.

- Jensen's inequality gives $\langle\mathcal T\rangle\ge e^{\langle\ln\mathcal T\rangle}=e^{-t}$.
- Comment 3 with $p=\tfrac12$ gives $d\langle\sqrt{\mathcal T}\rangle/dt=-\tfrac14\langle\sqrt{\mathcal T}(1+\mathcal T)\rangle$, so $\langle\sqrt{\mathcal T}\rangle\le e^{-t/4}$. As $\mathcal T\le\sqrt{\mathcal T}$, the same bound holds for $\langle\mathcal T\rangle$.

Therefore, in the limit $\omega\to0$ at fixed $t$,

$$e^{-t}\le\langle\mathcal T\rangle\le e^{-t/4},\qquad e^{-t/2}\le\langle\sqrt{\mathcal T}\rangle\le e^{-t/4}.$$

The transmitting modes lie below a frequency of order $\omega_N\propto N^{-1/2}$.

Frequencies above a fixed $\omega_0>0$ do not alter the powers of $N$. By the Furstenberg–Le Page theorems for products of independent random matrices, a small negative moment of the norm of the product decays exponentially in $N$, uniformly on closed bounded intervals of positive frequency. The transmission is at most 1 and at most $C/\sin^2k$ times the inverse square of that norm. A strip of width $N^{-2}$ below the top of the lead band thus contributes at most order $N^{-2}$, and the rest is exponentially small.

## Comment 6: chain leads

For a small temperature difference the Landauer formula gives the conductance

$$G=\frac{k_B}{2\pi}\int d\omega\,\mathcal T(\omega)\left[\frac{x/2}{\sinh(x/2)}\right]^2,\qquad x=\frac{\hbar\omega}{k_BT}.$$

The square bracket is at most 1 and tends to 1 as $x\to0$. Since the transmitting window shrinks with $N$, at any fixed $T>0$ the bracket may be set to 1 for large $N$. Inserting the bounds on $\langle\mathcal T\rangle$ and using $\int_0^\infty e^{-c\omega^2/\omega_N^2}d\omega=\tfrac12\omega_N\sqrt{\pi/c}$ gives

$$\frac{k_B\omega_N}{4\sqrt\pi}\le\langle G\rangle\le\frac{k_B\omega_N}{2\sqrt\pi}.$$

With site spacing $a$ and cross-section $A$, the conductivity is $\kappa=GNa/A$. Both bounds on $G$ scale as $N^{-1/2}$, so $\langle\kappa\rangle\propto N^{1/2}$.

## Comment 7: what a bath does at an end

Now let each end site feel a friction force $-\lambda\dot u$ and classical white noise obeying the fluctuation–dissipation theorem. Compare the equation of the last site with that of an interior site. The end acts as the condition $u_{N+1}=zu_N$, with $c=\lambda\omega/K$ and

- $z=ic$ for a fixed end, where a spring $K$ joins the last site to a wall;
- $z=1+ic$ for a free end.

For an incoming wave of unit amplitude, with the last site as origin, the reflection amplitude is $\rho=-(e^{ik}-z)/(e^{-ik}-z)$. The absorbed fraction of the energy is

$$\tau_b=1-|\rho|^2=\frac{4c\sin k}{|e^{-ik}-z|^2}.$$

At low frequency this becomes

$$\tau_b^{\rm fixed}\simeq4ck=\frac{4\lambda\sqrt m}{K^{3/2}}\,\omega^2,\qquad \tau_b^{\rm free}\simeq\frac{4\lambda\sqrt{Km}}{(\lambda+\sqrt{Km})^2}.$$

A fixed end decouples as $\omega^2$, while a free end keeps a constant absorption. In equilibrium an end emits what it absorbs, and its noise depends on its own temperature alone. The conductance is therefore $(k_B/2\pi)\int\mathcal T_b\,d\omega$, where $\mathcal T_b$ is the transmission from bath to bath.

## Comment 8: why two weak ends cost one factor of $\omega^2$

Two absorbing ends suggest $\tau_b^2\propto\omega^4$. Resonances between the ends restore one factor. By unitarity and time reversal the sample has reflection amplitudes $\sqrt R\,e^{i\varphi}$, $\sqrt R\,e^{i\varphi'}$ and a squared transmission amplitude $-\mathcal T e^{i(\varphi+\varphi')}$. Write $g=|\rho|$, let $\sigma$ be the mean of $\varphi$ and $\varphi'$ plus the phase of $\rho$, and let $\eta=(\varphi-\varphi')/2$. Summing all reflections gives

$$\mathcal T_b=\frac{\tau_b^2\,\mathcal T}{|1-2g\sqrt R\cos\eta\,e^{i\sigma}+g^2e^{2i\sigma}|^2}.$$

**Further premise.** Averaged over disorder and over a frequency window narrow compared with $\omega_N$, the phases $\varphi,\varphi'$ are uniform, mutually independent and independent of $\mathcal T$.

Set $\cos\beta=\sqrt R\cos\eta$. The inverse of the quadratic inside the modulus is $\sum_n g^ne^{in\sigma}\sin[(n+1)\beta]/\sin\beta$. Parseval's theorem then gives the average over $\sigma$ of the inverse squared modulus:

$$\frac{1+g^2}{(1-g^2)\,[(1-g^2)^2+4g^2\sin^2\beta]},\qquad \sin^2\beta=\mathcal T+R\sin^2\eta .$$

The average of $1/(A+B\sin^2\eta)$ over $\eta$ is $1/\sqrt{A(A+B)}$. Here $A=\tau_b^2+4g^2\mathcal T$ and $A+B=(1+g^2)^2$, so

$$\overline{\mathcal T_b}=\frac{\tau_b\,\mathcal T}{\sqrt{\tau_b^2+4(1-\tau_b)\mathcal T}}\;\longrightarrow\;\frac{\tau_b}{2}\sqrt{\mathcal T}\qquad(\tau_b\to0).$$

One factor $\tau_b$ survives, together with the square root already bounded in Comment 5.

## Comment 9: fixed and free baths

For fixed ends write $\tau_b=B_0\omega^2$ with $B_0=4\lambda\sqrt m/K^{3/2}$. Then

$$\langle G_{\rm fixed}\rangle\simeq\frac{k_BB_0}{4\pi}\int_0^\infty\omega^2\langle\sqrt{\mathcal T}\rangle\,d\omega .$$

The bounds $e^{-t/2}$ and $e^{-t/4}$ yield

$$\frac{\sqrt2\,k_BB_0\,\omega_N^3}{8\sqrt\pi}\le\langle G_{\rm fixed}\rangle\le\frac{k_BB_0\,\omega_N^3}{2\sqrt\pi}.$$

Hence $\langle G_{\rm fixed}\rangle\propto N^{-3/2}$ and $\langle\kappa\rangle\propto N^{-1/2}$.

For free ends $\tau_b$ is constant at low frequency, and the averaged formula of Comment 8 obeys $\tau_b\mathcal T/(2-\tau_b)\le\overline{\mathcal T_b}\le\sqrt{\mathcal T}$. Both limits integrate to order $\omega_N$, so free ends with white-noise baths share the power $\kappa\propto N^{1/2}$ of chain leads.

## Comment 10: a boron nitride nanotube with boron mass disorder

Model the tube as a line of rigid rings that move along its axis. Each ring holds $P$ boron and $P$ nitrogen atoms, and neighbouring rings are joined by $P$ parallel springs $k_1$. The boron isotopes are placed independently, with a fraction $f$ of the lighter one. Then

$$m=P\,[f m_{10}+(1-f)m_{11}+m_{\rm N}],\qquad s^2=Pf(1-f)(m_{11}-m_{10})^2,\qquad K=Pk_1 .$$

All three grow in proportion to $P$, so $\gamma\propto1/P$ at fixed $\omega$: averaging over the ring weakens localisation.

The atomic masses are $m_{10}=$ 10.013 amu, $m_{11}=$ 11.009 amu and $m_{\rm N}=$ 14.003 amu. The assumed parameters of the model are:

| Parameter | Assumed value |
|---|---|
| light-isotope fraction $f$ | 0.2 |
| pairs per ring $P$ | 10 |
| spring constant $k_1$ | 100 N/m |
| ring spacing $a$ | 0.2 nm |
| friction $\lambda$ | $\sqrt{Km}$ |

A tube of length 10 mm has $N=$ 5.00 × 10⁷ rings, with $s/m=$ 0.00508. At $\omega=$ 5 × 10¹² s⁻¹ the localisation length $a/\gamma$ is 6.03 mm, shorter than the tube. The transmission scale is $\omega_N=$ 2.74 × 10¹² s⁻¹, or 0.0557 in units of $\sqrt{K/m}$.

The large-$N$ formulas give these bounds for the one longitudinal branch:

| Ends | $\langle G\rangle$ (pW/K) | $\langle\kappa\rangle A=\langle G\rangle Na$ (W m/K) |
|---|---|---|
| chain leads | 5.34 to 10.7 | 5.34 × 10⁻¹⁴ to 1.07 × 10⁻¹³ |
| fixed, white noise | 0.0469 to 0.133 | 4.69 × 10⁻¹⁶ to 1.33 × 10⁻¹⁵ |

At 300 K, keeping the quantum bracket of Comment 6 multiplies the upper lead value by 0.9992. In this model the whole range for fixed ends lies below the range for chain leads.